ELASTIC SOFTENING AT A PSEUDO-PROPER FERROELASTIC TRANSITION
Solution key

QUESTION

BiVO₄ is given to have a ferroelastic transition at 528 K with a soft optical mode of symmetry Bg. A model crystal with these two data is described by the free energy per unit reference volume

F(Q, e) = ½ a (T − Tc) Q² + ¼ b Q⁴ + λ e Q + ½ C0 e²,

where Q is the dimensionless amplitude of the mode and e is a strain of the same symmetry.

(a) Justify the use of a single strain e.
(b) Find the transition temperature Tc* and the equilibrium state at zero stress.
(c) Derive the stiffness C for a strain that Q follows.
(d) Evaluate C above and below Tc*, and compare the slopes.
(e) Relate C to the frequency of the soft mode.
(f) Obtain the proper ferroelastic case as a limit.
(g) Replace temperature by pressure.
(h) Evaluate C at 20 K above and below the transition.

PREMISES AND CONVENTIONS

1. The constants a, b and C0 are positive, λ is nonzero, and none of them depends on temperature. The asterisk in Tc* is part of the name and does not denote a product.

2. Strains are infinitesimal and are measured from the high-symmetry phase. The stress conjugate to e is σ = ∂F/∂e.

3. C is the isothermal tangent stiffness dσ/de at zero stress. The strain changes so slowly that Q stays in equilibrium with it.

4. Q and e are uniform, and fluctuations are left out. Fourth-order terms other than Q⁴ are omitted, and strains of other symmetries are held at zero.

5. The parent point group of the model is assumed to be 4/m, with the fourfold axis along direction 3.

SOLUTION

(a) One strain is enough

A fourfold rotation about direction 3 exchanges the normal strains e1 and e2 and reverses the shear strain e6. Both e1 − e2 and e6 therefore change sign, and both are even under inversion. This is the behaviour of a Bg mode amplitude, so the product of Q with either strain is invariant and may appear in F.

Collect the two strains in a column s = (e1 − e2, e6). Their elastic energy is ½ sᵀKs, with K symmetric and positive definite, and their coupling to the mode is Q ℓᵀs, with ℓ a nonzero column of two constants. Choose the two directions

u = K⁻¹ℓ / |K⁻¹ℓ|,   v = (−ℓ2, ℓ1) / |ℓ|,

and write s = e u + g v. The directions are independent, because ℓᵀv = 0 while ℓᵀu > 0.

The amplitude g does not couple to Q, since ℓᵀv = 0. It does not couple to e either, since uᵀKv is proportional to ℓᵀK⁻¹Kv = ℓᵀv = 0. With no stress conjugate to g, the energy ½ g² vᵀKv is least at g = 0. What remains is the stated F with

C0 = uᵀKu,   λ = ℓᵀu.

The strain e is thus the combination of e1 − e2 and e6 along u, and C is the stiffness for that combination.

(b) Transition temperature and equilibrium state

At zero stress

∂F/∂e = λQ + C0 e = 0,   so   e = −λQ/C0.

For fixed Q, F is an upward parabola in e, so this strain gives its minimum. The two terms that contain e then add up to

λeQ + ½ C0 e² = −λ²Q²/C0 + ½ λ²Q²/C0 = −½ λ²Q²/C0.

Inserting this in F leaves a function of Q alone:

F = ½ [a(T − Tc) − λ²/C0] Q² + ¼ b Q⁴ = ½ a (T − Tc*) Q² + ¼ b Q⁴,

Tc* = Tc + λ²/(a C0).

For later use define Δ = Tc* − Tc = λ²/(a C0), which is positive.

For T ≥ Tc* neither term of F is negative, and the minimum is at Q = 0, e = 0. For T < Tc* the condition dF/dQ = 0 reads

Q [a(T − Tc*) + bQ²] = 0.

The nonzero solutions are

Q² = a(Tc* − T)/b,   with   F = −a²(Tc* − T)²/(4b).

This energy lies below the value F = 0 of the state Q = 0, so the nonzero solutions are the equilibrium states. Because Q² goes to zero as T approaches Tc*, the transition is continuous. The two signs of Q give the two ferroelastic domain states, with opposite strains e = −λQ/C0.

The crystal therefore transforms at Tc*. The temperature Tc is where the coefficient of Q² would vanish if e were clamped at zero.

(c) Stiffness with Q relaxed

Let e change by de. The mode stays in equilibrium, so ∂F/∂Q = 0 holds before and after the change:

F_QQ dQ + λ de = 0,   F_QQ = ∂²F/∂Q² = a(T − Tc) + 3bQ².

Hence dQ = −(λ/F_QQ) de, provided that F_QQ is not zero. The stress σ = λQ + C0 e changes by

dσ = λ dQ + C0 de = (C0 − λ²/F_QQ) de.

The stiffness is therefore

C = C0 − λ²/F_QQ.

With λ² = a C0 Δ this becomes

C = C0 (1 − aΔ/F_QQ).

For F_QQ > 0 the relaxation of Q lowers the stiffness below C0. The determinant of the second derivatives of F is C0 F_QQ − λ² = F_QQ C. With F_QQ > 0, the state is stable against small joint changes of Q and e when C > 0.

(d) Both sides of the transition

Above Tc*, Q = 0 and F_QQ = a(T − Tc), which is positive because T > Tc* > Tc. Then

C = C0 [1 − Δ/(T − Tc)] = C0 (T − Tc − Δ)/(T − Tc),

C = C0 (T − Tc*)/(T − Tc)   for T > Tc*.

Below Tc*, insert 3bQ² = 3a(Tc* − T) and write T − Tc = Δ − (Tc* − T):

F_QQ = a[Δ − (Tc* − T)] + 3a(Tc* − T) = a[2(Tc* − T) + Δ].

This is positive as well, and

C = C0 {1 − Δ/[2(Tc* − T) + Δ]},

C = 2C0 (Tc* − T)/[2(Tc* − T) + Tc* − Tc]   for T < Tc*.

Both expressions go to zero at Tc*. To compare them, let x = |T − Tc*| be the distance from the transition:

C₊(x) = C0 x/(x + Δ) above,   C₋(x) = 2C0 x/(2x + Δ) below.

The derivatives with respect to x are

dC₊/dx = C0 Δ/(x + Δ)²,   dC₋/dx = 2C0 Δ/(2x + Δ)².

At x → 0 they become C0/Δ and 2C0/Δ. In terms of temperature, dC/dT tends to +C0/Δ from above and to −2C0/Δ from below. The slopes have opposite signs, and their magnitudes are in the ratio 2, whatever the values of a, b, λ and C0.

The expressions also show that C₋(x) = C₊(2x): the low-temperature phase at distance x is as stiff as the high-temperature phase at distance 2x. At equal distances

C₋/C₊ = 2(x + Δ)/(2x + Δ),

which falls from 2 at x → 0 towards 1 for x much larger than Δ. The factor 2 thus belongs to the slopes at the transition and not to the stiffnesses at a finite distance from it.

(e) The soft mode stays at finite frequency

Let the mode have kinetic energy ½ m (dQ/dt)² per unit volume, and let it oscillate uniformly and without damping while e is fixed at its equilibrium value. For small oscillations the equation of motion gives

mω² = F_QQ.

From part (d),

mω² = a(x + Δ) above,   mω² = a(2x + Δ) below.

At the transition mω² = aΔ, which is greater than zero. The mode softens on approach from either side, but the stiffness C vanishes while ω is still finite. Writing ω* for the frequency at Tc*, the result of part (c) becomes, on both sides,

C = C0 (1 − ω*²/ω²).

Extrapolating ω² linearly to zero from above Tc* gives Tc and not the transition temperature.

(f) The proper case as the linear limit

In a proper ferroelastic the strain itself is the order parameter. With positive constants κ and B,

F = ½ κ (T − Tc*) e² + ¼ B e⁴,   C = ∂²F/∂e² = κ(T − Tc*) + 3Be².

Above Tc* the strain is zero and C = κx. Below Tc* the equilibrium condition gives Be² = κx, so C = −κx + 3κx = 2κx. Both branches are straight lines.

The pseudo-proper formulas reach these lines when Δ → ∞ with κ = C0/Δ and x held fixed:

C₊ = κΔx/(x + Δ) → κx,   C₋ = 2κΔx/(2x + Δ) → 2κx.

For finite Δ, C₊ falls short of its initial tangent κx by the fraction x/(x + Δ). The curvature of C₊ thus measures Δ, and with it the coupling λ²/(a C0).

(g) Pressure in place of temperature

The derivation used temperature through the coefficient of ½Q² alone. At fixed temperature let this coefficient be linear in pressure P, with b, λ and C0 constant. F now includes the work of the pressure, e is measured from the parent crystal compressed to P, σ is the stress added to P, and C0 is the stress–strain stiffness at P.

If the high-symmetry phase lies at high pressure, the coefficient is a′(P − Pc) with a′ > 0. All results hold with T, Tc, Tc* and a replaced by P, Pc, Pc* and a′, so that Pc* = Pc + λ²/(a′C0).

If the high-symmetry phase lies at low pressure, the coefficient is a′(Pc − P). The quadratic coefficient after elimination of e is a′(Pc − P) − λ²/C0, which vanishes at

Pc* = Pc − λ²/(a′C0).

The coupling again enlarges the range of the low-symmetry phase. The stiffness is

C = C0 (Pc* − P)/(Pc − P)   for P < Pc*,
C = 2C0 (P − Pc*)/[2(P − Pc*) + Pc − Pc*]   for P > Pc*.

The slopes at Pc* again have magnitudes in the ratio 2, with the steeper one in the low-symmetry phase.

(h) Numerical illustration

The given transition temperature is the temperature at which the crystal transforms, so Tc* = 528 K. The remaining parameters are assumed for the model:

a = 0.8 MPa/K,   b = 400 MPa,   λ = 2 GPa,   C0 = 50 GPa.

The separation of the two temperatures and the clamped-strain temperature are

Δ = λ²/(a C0) = 100 K,   Tc = Tc* − Δ = 428 K.

At T = 548 K, above the transition,

C = C0 (T − Tc*)/(T − Tc) = 8.33 GPa.

At T = 508 K, below the transition,

C = 2C0 (Tc* − T)/[2(Tc* − T) + Δ] = 14.3 GPa.

In the domain with Q > 0 the state at this lower temperature has

Q = √[a(Tc* − T)/b] = 0.200,   e = −λQ/C0 = −0.00800.

The slopes dC/dT at the transition are

C0/Δ = 0.500 GPa/K from above,   −2C0/Δ = −1.00 GPa/K from below.

Their magnitudes have the ratio 2, while the two stiffnesses at a distance of 20 K have the ratio 1.71, in accordance with 2(x + Δ)/(2x + Δ).

For the soft Bg mode, part (e) gives ω*/ω = √[Δ/(x + Δ)] = 0.913 at the upper temperature. From there down to the transition the mode frequency falls to this fraction of its value, while C falls to zero. These values belong to the model with the assumed parameters.